# Deflated Newton searches for multiple stationary points of a two-dimensional potential: verification in Python

```python
"""Deflated Newton search for stationary points of a two-dimensional potential.

Result under test: if F = grad V and r_i are known roots of F, Newton's method on
  G(z) = F(z) * product_i (|z - r_i|**(-p) + s)
takes the step t*d, where d is the plain Newton step, t = 1/(1 - m.d), and
m = grad ln(product).  Known roots repel for p > 1, unknown roots still attract
quadratically, so restarts from one point can reach new minima and saddles.
Potential: V/E0 = (u^2-1)^2 + b(v^2-1)^2 + g*u*v + c*u + h*v,
with u = x/a, v = y/a.  Coefficients are stored as (b, g, c, h).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp

COEF = (0.8, 0.2, 0.1, 0.05)
E0_EV, A_NM, TEMP_K, MASS_U = 1.0, 0.25, 1273.0, 32.0
START = (0.3, 0.4)


def potential(u, v, coef=COEF):
    b, g, c, h = coef
    return (u*u - 1)**2 + b*(v*v - 1)**2 + g*u*v + c*u + h*v


def gradient(z, coef=COEF):
    u, v = z
    b, g, c, h = coef
    return 4*(u*u*u - u) + g*v + c, 4*b*(v*v*v - v) + g*u + h


def hessian(z, coef=COEF):
    u, v = z
    b, g = coef[:2]
    return np.array([[12*u*u - 4, g], [g, b*(12*v*v - 4)]])


def log_slope(z, known, p, s):
    """Gradient of the logarithm of the deflation factor."""
    mu = mv = 0.0
    for r in known:
        eu, ev = z[0] - r[0], z[1] - r[1]
        rho2 = eu*eu + ev*ev
        w = -p / (rho2 * (1 + s*rho2**(p/2)))
        mu += w*eu
        mv += w*ev
    return mu, mv


def scaled_step(z, known, p, s, coef=COEF):
    """Deflated step from the derived scaling formula."""
    u, v = z
    b, g = coef[:2]
    fu, fv = gradient(z, coef)
    huu, hvv = 12*u*u - 4, b*(12*v*v - 4)
    det = huu*hvv - g*g
    du, dv = -(hvv*fu - g*fv)/det, -(huu*fv - g*fu)/det
    mu, mv = log_slope(z, known, p, s)
    t = 1/(1 - mu*du - mv*dv)
    return t*du, t*dv


def deflated_force(z, known, p, s, force):
    factor = 1.0
    for r in known:
        e = z - np.array(r)
        factor = factor * ((e @ e)**(-p/2) + s)
    return factor * np.array(force(z))


def full_step(z, known, p, s, coef=COEF, force=None):
    """Deflated step from the definition: complex-step Jacobian of G."""
    if force is None:
        def force(y):
            return gradient(y, coef)
    z = np.array(z, dtype=complex)
    tiny = 1e-20
    jac = np.zeros((2, 2))
    for j in range(2):
        shifted = z.copy()
        shifted[j] += 1j*tiny
        jac[:, j] = deflated_force(shifted, known, p, s, force).imag/tiny
    step = np.linalg.solve(jac, -deflated_force(z, known, p, s, force).real)
    return float(step[0]), float(step[1])


def search(start, known, p, s, limit, coef=COEF, stepper=scaled_step):
    """Return (root, iterations), or None when no root is reached."""
    u, v = start
    for n in range(limit):
        fu, fv = gradient((u, v), coef)
        if abs(fu) + abs(fv) < 1e-12:
            return (u, v), n
        try:
            du, dv = stepper((u, v), known, p, s, coef)
        except (ZeroDivisionError, np.linalg.LinAlgError):
            return None
        u, v = u + du, v + dv
        if not abs(u) + abs(v) < 1e12:
            return None
    return None


def find_many(start, p, s, limit, coef=COEF, stepper=scaled_step):
    roots, counts = [], []
    while len(roots) < 12:
        hit = search(start, roots, p, s, limit, coef, stepper)
        if hit is None:
            break
        roots.append(hit[0])
        counts.append(hit[1])
    return roots, counts


def kind(z):
    return ("minimum", "saddle", "maximum")[int(np.sum(np.linalg.eigvalsh(hessian(z)) < 0))]


def distance(y, z):
    return float(np.hypot(y[0] - z[0], y[1] - z[1]))


# Independent list of all stationary points: eliminate v, solve for u.
b, g, c, h = COEF
v_of_u = np.poly1d([-4/g, 0, 4/g, -c/g])
eliminated = 4*b*(v_of_u**3 - v_of_u) + np.poly1d([g, h])
all_u = eliminated.roots
reference = [(float(x.real), float(v_of_u(x.real))) for x in all_u if abs(x.imag) < 1e-8]
assert len(all_u) == 9 and len(reference) == 9
assert max(np.hypot(*gradient(z)) for z in reference) < 1e-8

# Derivatives and the scaling formula against definitions.
rng = np.random.default_rng(4)
step_error = 0.0
for _ in range(20):
    z = rng.uniform(-1.6, 1.6, 2)
    q = 1e-5
    slope = [(potential(z[0]+q, z[1]) - potential(z[0]-q, z[1]))/(2*q),
             (potential(z[0], z[1]+q) - potential(z[0], z[1]-q))/(2*q)]
    assert np.allclose(slope, gradient(z), atol=1e-7)
    for p in (1, 2, 3):
        x = np.array(scaled_step(z, reference[:2], p, 1.0))
        y = np.array(full_step(z, reference[:2], p, 1.0))
        step_error = max(step_error, np.linalg.norm(x-y)/np.linalg.norm(y))
assert step_error < 1e-8

# Behaviour close to a known root.
known = [reference[0]]
direction = np.array([0.6, 0.8])
near = np.array(reference[0]) + 1e-5*direction
multipliers = []
for p, s in ((0.25, 0.0), (2, 1.0), (3, 1.0)):
    new_e = near + np.array(full_step(near, known, p, s)) - np.array(reference[0])
    multipliers.append(float(new_e @ direction)/1e-5)
    assert np.linalg.norm(new_e/1e-5 - p/(p-1)*direction) < 5e-3
residual_p1 = np.linalg.norm(deflated_force(near, known, 1, 1.0, gradient))
assert abs(residual_p1/np.linalg.norm(hessian(reference[0]) @ direction) - 1) < 1e-3
residual_p2 = np.linalg.norm(deflated_force(near, known, 2, 1.0, gradient))
assert residual_p2 > 1e4

# Extra quadratic error at an unknown root.
for target in reference[1:]:
    m = np.array(log_slope(target, known, 2, 1.0))
    e = 1e-4*m/np.linalg.norm(m)
    z = np.array(target) + e
    extra = np.array(full_step(z, known, 2, 1.0)) - np.array(full_step(z, [], 2, 1.0))
    assert np.linalg.norm(extra - (m @ e)*e) < 0.02*np.linalg.norm((m @ e)*e)

# Linear force: the deflated iteration doubles an angle.
matrix = np.array([[3.0, 0.7], [0.7, -1.2]])
for theta in (0.2, 0.6, 1.1, 1.4):
    e = np.tan(theta)*direction
    new_e = e + np.array(full_step(e, [(0.0, 0.0)], 2, 1.0, force=lambda y: matrix @ y))
    assert np.allclose(new_e, np.tan(2*theta)*direction, rtol=1e-8, atol=1e-10)

# Far field with two known roots, without and with the shift.
far = 1e4*direction
far_ratio = []
for s, expected in ((0.0, 2.0), (1.0, 2/3)):
    new = far + np.array(full_step(far, reference[:2], 2, s))
    far_ratio.append(float(new @ direction)/1e4)
    assert np.linalg.norm(new/1e4 - expected*direction) < 2e-3

# Main search from one start.
found, iterations = find_many(START, 2, 1.0, 2000)
matched = []
for z in found:
    gaps = [distance(z, r) for r in reference]
    assert min(gaps) < 1e-8
    matched.append(int(np.argmin(gaps)))
assert len(set(matched)) == len(found)
kinds_found = [kind(z) for z in found]
assert kinds_found.count("minimum") >= 2 and kinds_found.count("saddle") >= 2

# Many starts, several deflation factors.
starts = [tuple(map(float, z)) for z in rng.uniform(-1.5, 1.5, (100, 2))]
survey = []
for p, s in ((2, 1.0), (1, 1.0), (2, 0.0)):
    numbers = [len(find_many(z, p, s, 300)[0]) for z in starts]
    assert max(numbers) <= 9
    survey.append((p, s, float(np.mean(numbers)), numbers.count(9)))
assert survey[0][2] > survey[2][2]

# A start on a symmetry line, using the Jacobian from the definition.
symmetric = (0.8, 0.0, 0.0, 0.0)
on_line = find_many((0.4, 0.0), 2, 1.0, 500, symmetric, full_step)[0]
off_line = find_many((0.4, 0.3), 2, 1.0, 500, symmetric, full_step)[0]
assert 1 <= len(on_line) <= 3 and all(abs(z[1]) < 1e-12 for z in on_line)

# Which minima does each saddle join?  Follow the downhill flow.
points = found + [r for i, r in enumerate(reference) if i not in matched]
energy = [E0_EV*potential(*z) for z in points]
minima = [i for i, z in enumerate(points) if kind(z) == "minimum"]
saddles = [i for i, z in enumerate(points) if kind(z) == "saddle"]
top = [z for z in points if kind(z) == "maximum"][0]
assert (len(minima), len(saddles)) == (4, 4)
links = []
for i in saddles:
    unstable = np.linalg.eigh(hessian(points[i]))[1][:, 0]
    ends = []
    for sign in (-1, 1):
        flow = solve_ivp(lambda t, y: -np.array(gradient(y)), (0, 15),
                         np.array(points[i]) + sign*1e-3*unstable, rtol=1e-7, atol=1e-9)
        last = flow.y[:, -1]
        j = min(minima, key=lambda k: distance(points[k], last))
        assert distance(points[j], last) < 1e-3
        ends.append(j)
    assert ends[0] != ends[1]
    links.append((i, ends[0], ends[1]))

# Hop out of the deepest well over its lowest saddle.
deepest = min(minima, key=lambda i: energy[i])
exit_saddle = min((k[0] for k in links if deepest in k[1:]), key=lambda i: energy[i])
barrier = energy[exit_saddle] - energy[deepest]
mass = MASS_U*const.atomic_mass
unit_omega = np.sqrt(E0_EV*const.e/mass)/(A_NM*1e-9)
well_eig = np.linalg.eigvalsh(hessian(points[deepest]))
saddle_eig, saddle_vec = np.linalg.eigh(hessian(points[exit_saddle]))
omega_well = unit_omega*np.sqrt(well_eig)
omega_barrier = unit_omega*np.sqrt(-saddle_eig[0])
omega_side = unit_omega*np.sqrt(saddle_eig[1])
kt_ev = const.k*TEMP_K/const.e
prefactor = omega_well.prod()/omega_side/(2*np.pi)
rate = prefactor*np.exp(-barrier/kt_ev)


def anharmonic_ratio(temperature):
    """Classical flux through a straight line at the saddle over harmonic rate."""
    beta = E0_EV*const.e/(const.k*temperature)
    axis = int(np.argmax(np.abs(saddle_vec[:, 0])))
    well, sad = points[deepest], points[exit_saddle]
    along = np.linspace(0, 2.0, 801)*np.sign(well[axis] - sad[axis]) + sad[axis]
    side = np.linspace(0, 2.0, 801)*np.sign(well[1-axis] - top[1-axis]) + top[1-axis]

    def value(x, y):
        return potential(x, y) if axis == 0 else potential(y, x)

    grid = np.exp(-beta*(value(along[:, None], side[None, :]) - potential(*well)))
    step_a, step_s = 2.0/800, 2.0/800
    area = simpson(simpson(grid, dx=step_s, axis=1), dx=step_a)
    line = simpson(np.exp(-beta*(value(sad[axis], side) - potential(*sad))), dx=step_s)
    flux = line/area/np.sqrt(2*np.pi*beta)
    return float(flux/(np.sqrt(well_eig.prod()/saddle_eig[1])/(2*np.pi)))


assert abs(anharmonic_ratio(100.0) - 1) < 0.02
anharmonic = anharmonic_ratio(TEMP_K)
wigner = 1 + (const.hbar*omega_barrier/(const.k*TEMP_K))**2/24
zero_point_mev = 500*const.hbar*(omega_side - omega_well.sum())/const.e
friction = max(np.roots([1.0, 1.0, -1.0]).real)  # damping rate equals barrier frequency

print(f"E0 = {E0_EV:.2f} eV, a = {A_NM:.2f} nm, T = {TEMP_K:.0f} K, mass = {MASS_U:.0f} u")
print("coefficients b, g, c, h =", *COEF)
print(f"start u, v = {START[0]}, {START[1]} (dimensionless); p = 2, s = 1")
print(f"real stationary points from elimination: {len(reference)}")
print(f"largest relative step-formula error: {step_error:.1e}")
force0 = gradient(START)
plain0 = scaled_step(START, [], 2, 1.0)
m0 = log_slope(START, found[:1], 2, 1.0)
deflated0 = scaled_step(START, found[:1], 2, 1.0)
t0 = 1/(1 - m0[0]*plain0[0] - m0[1]*plain0[1])
print("First step of second search (dimensionless):")
print(f" F = ({force0[0]:.4f}, {force0[1]:.4f})")
print(f" Newton step = ({plain0[0]:.4f}, {plain0[1]:.4f})")
print(f" m = ({m0[0]:.4f}, {m0[1]:.4f}), t = {t0:.4f}")
print(f" deflated step = ({deflated0[0]:.4f}, {deflated0[1]:.4f})")
print(f"roots found from this start: {len(found)}; limit 2000 iterations per search")
print("no.  u  v  energy(eV)  type  iterations")
for i, z in enumerate(points):
    tag = str(iterations[i]) if i < len(found) else "not found"
    print(f" {i+1}  {z[0]:.5f}  {z[1]:.5f}  {energy[i]:.4f}  {kind(z)}  {tag}")
print("saddle: joined minima, barrier from each (eV)")
for i, j, k in links:
    print(f" {i+1}: {j+1}, {k+1}; {energy[i]-energy[j]:.4f}, {energy[i]-energy[k]:.4f}")
print("error multiplier at known root, p=0.25(s=0),2,3:", *[f"{x:.4f}" for x in multipliers])
print(f"|G| at distance 1e-5 from known root: p=1 {residual_p1:.3f}, p=2 {residual_p2:.3e}")
print(f"far-field ratio, two known roots: s=0 {far_ratio[0]:.4f}, s=1 {far_ratio[1]:.4f}")
print("Survey: 100 random starts, 300 iterations per search")
for p, s, mean, complete in survey:
    print(f" p={p}, s={s:.0f}: mean roots {mean:.2f}, all nine from {complete} starts")
print(f"symmetric potential (g=c=h=0): start (0.4,0) finds {len(on_line)} roots")
print(f"symmetric potential (g=c=h=0): start (0.4,0.3) finds {len(off_line)} roots")
print(f"hop: minimum {deepest+1} over saddle {exit_saddle+1}")
print(f"hop barrier = {barrier:.4f} eV = {barrier*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"kT = {kt_ev:.4f} eV, barrier/kT = {barrier/kt_ev:.2f}")
print(f"harmonic prefactor = {prefactor/1e12:.3f} THz, transition-state rate estimate = {rate:.3e} 1/s")
print(f"anharmonic/harmonic rate at T = {anharmonic:.4f}; at 100 K = {anharmonic_ratio(100.0):.4f}")
print(f"Wigner tunnelling factor = {wigner:.5f}")
print(f"zero-point barrier change = {zero_point_mev:.2f} meV")
print(f"friction factor (damping = barrier frequency) = {friction:.3f}")
print(f"factor for third-coordinate stiffness ratio 2 = {np.sqrt(2):.3f}")
print(f"rate factor for a 0.1 eV barrier shift = {np.exp(0.1/kt_ev):.2f}")
print("checks complete")
```

Running it gives:

```
E0 = 1.00 eV, a = 0.25 nm, T = 1273 K, mass = 32 u
coefficients b, g, c, h = 0.8 0.2 0.1 0.05
start u, v = 0.3, 0.4 (dimensionless); p = 2, s = 1
real stationary points from elimination: 9
largest relative step-formula error: 3.0e-14
First step of second search (dimensionless):
 F = (-0.9120, -0.9652)
 Newton step = (-0.3550, -0.6227)
 m = (-2.0248, -2.8272), t = -0.6760
 deflated step = (0.2400, 0.4210)
roots found from this start: 9; limit 2000 iterations per search
no.  u  v  energy(eV)  type  iterations
 1  0.02588  0.01725  1.8017  maximum  5
 2  1.01317  -1.03735  -0.1554  minimum  15
 3  -1.03611  1.02372  -0.2573  minimum  8
 4  0.07490  0.98969  1.0609  saddle  15
 5  0.96129  0.95975  0.3394  minimum  6
 6  -0.98788  -0.97609  0.0476  minimum  7
 7  0.98523  0.07767  0.9089  saddle  18
 8  -0.02536  -1.00695  0.9511  saddle  9
 9  -1.01112  -0.04768  0.7030  saddle  40
saddle: joined minima, barrier from each (eV)
 4: 5, 3; 0.7216, 1.3183
 7: 5, 2; 0.5696, 1.0644
 8: 2, 6; 1.1065, 0.9035
 9: 3, 6; 0.9603, 0.6554
error multiplier at known root, p=0.25(s=0),2,3: -0.3333 2.0000 1.5000
|G| at distance 1e-5 from known root: p=1 7.848, p=2 7.848e+05
far-field ratio, two known roots: s=0 2.0001, s=1 0.6667
Survey: 100 random starts, 300 iterations per search
 p=2, s=1: mean roots 9.00, all nine from 100 starts
 p=1, s=1: mean roots 9.00, all nine from 100 starts
 p=2, s=0: mean roots 2.52, all nine from 0 starts
symmetric potential (g=c=h=0): start (0.4,0) finds 3 roots
symmetric potential (g=c=h=0): start (0.4,0.3) finds 9 roots
hop: minimum 3 over saddle 9
hop barrier = 0.9603 eV = 92.66 kJ/mol
kT = 0.1097 eV, barrier/kT = 8.75
harmonic prefactor = 2.999 THz, transition-state rate estimate = 4.733e+08 1/s
anharmonic/harmonic rate at T = 0.9780; at 100 K = 0.9987
Wigner tunnelling factor = 1.00023
zero-point barrier change = -6.22 meV
friction factor (damping = barrier frequency) = 0.618
factor for third-coordinate stiffness ratio 2 = 1.414
rate factor for a 0.1 eV barrier shift = 2.49
checks complete
```
